\section*{Nonlocal transverse conductivity of a Maxwellian plasma}

\subsection*{Quantities and result}

Consider electrons of charge $-e$, mass $m$ and uniform density $n$ among ions at rest. Their temperature $T$ is expressed in energy units. In an inductive discharge the coil induces an electric field parallel to the window, and this field varies with the depth $z$. One Fourier component of it is
\begin{equation}
E_x(z,t)=E\,e^{ikz-i\omega t},\qquad k\neq 0\ \text{real},\quad \omega>0 .
\label{eq:wave}
\end{equation}
The field is transverse, because it points along $x$ while its phase varies along $z$. Physical fields are the real parts. Collisions have the constant rate $\nu>0$. The transverse conductivity $\sigma_t$ is defined by $J_x=\sigma_t E_x$, and the abbreviations are
\begin{equation}
\omega_p^2=\frac{ne^2}{\varepsilon_0 m},\qquad
v_T=\sqrt{\frac{2T}{m}},\qquad
\zeta=\frac{\omega+i\nu}{|k|v_T}.
\label{eq:defs}
\end{equation}
The plasma dispersion function is defined for $\mathrm{Im}\,\zeta>0$ by
\begin{equation}
Z(\zeta)=\frac{1}{\sqrt{\pi}}\int_{-\infty}^{\infty}\frac{e^{-u^2}}{u-\zeta}\,du .
\label{eq:Z}
\end{equation}
The result to be derived is
\begin{equation}
\sigma_t(k,\omega)=-\,\frac{i\,\varepsilon_0\omega_p^2}{|k|v_T}\,Z(\zeta).
\label{eq:result}
\end{equation}
It is nonlocal: since $\sigma_t$ depends on $k$, the current at one depth depends on the field at other depths.

\subsection*{Route 1: the linearised kinetic equation}

\textbf{Step 1: linearise.} Write the distribution as $f_0+f_1$, with
\begin{equation}
f_0=\frac{n}{\pi^{3/2}v_T^3}\,e^{-v^2/v_T^2},
\label{eq:f0}
\end{equation}
and keep terms of first order in the field. With a Krook collision term the kinetic equation becomes
\begin{equation}
\frac{\partial f_1}{\partial t}+v_z\frac{\partial f_1}{\partial z}
-\frac{e}{m}\left(\mathbf E+\mathbf v\times\mathbf B\right)\cdot\frac{\partial f_0}{\partial\mathbf v}=-\nu f_1 .
\label{eq:kin}
\end{equation}
The gradient $\partial f_0/\partial\mathbf v=-2\mathbf v f_0/v_T^2$ is parallel to $\mathbf v$, whereas $\mathbf v\times\mathbf B$ is perpendicular to it. The magnetic term therefore vanishes.

\textbf{Step 2: solve for $f_1$.} For the plane wave \eqref{eq:wave}, the derivatives give factors $-i\omega$ and $ik$, so that
\begin{equation}
f_1=-\frac{2eE_x}{m v_T^2}\,\frac{v_x f_0}{\nu-i\omega+ikv_z}.
\label{eq:f1}
\end{equation}
This function is odd in $v_x$. Its density $\int f_1\,d^3v$ is zero, and the term $-\nu f_1$ conserves the number of electrons.

\textbf{Step 3: form the current.} The current density is $J_x=-e\int v_x f_1\,d^3v$. The integral over $v_y$ gives one, and the Maxwellian average of $v_x^2$ is $v_T^2/2$. What remains is
\begin{equation}
\sigma_t=\varepsilon_0\omega_p^2\int_{-\infty}^{\infty}
\frac{e^{-v_z^2/v_T^2}}{\sqrt{\pi}\,v_T}\,\frac{dv_z}{\nu-i\omega+ikv_z}.
\label{eq:vint}
\end{equation}

\textbf{Step 4: scale the velocity.} Put $v_z=v_Tu$ for $k>0$ and $v_z=-v_Tu$ for $k<0$. In both cases
\begin{equation}
\nu-i\omega+ikv_z=i|k|v_T\,(u-\zeta).
\label{eq:den}
\end{equation}
Inserting this in \eqref{eq:vint} and using $1/i=-i$ yields \eqref{eq:result}. This completes the first derivation.

\textbf{Closed form of $Z$.} Differentiate \eqref{eq:Z} under the integral and integrate by parts:
\begin{equation}
Z'(\zeta)=-\frac{2}{\sqrt\pi}\int_{-\infty}^{\infty}\frac{u\,e^{-u^2}}{u-\zeta}\,du=-2\left[1+\zeta Z(\zeta)\right].
\label{eq:ode}
\end{equation}
Equivalently, $(e^{\zeta^2}Z)'=-2e^{\zeta^2}$. The constant of integration follows from the approach to $\zeta=0$ along $\zeta=iy$, $y>0$. With $u=yt$,
\begin{equation}
Z(iy)=\frac{i}{\sqrt\pi}\int_{-\infty}^{\infty}\frac{e^{-y^2t^2}}{1+t^2}\,dt\;\longrightarrow\; i\sqrt\pi
\qquad (y\to0).
\label{eq:Z0}
\end{equation}
Hence
\begin{equation}
Z(\zeta)=e^{-\zeta^2}\left(i\sqrt\pi-2\int_0^{\zeta}e^{t^2}dt\right)
=i\sqrt\pi\,e^{-\zeta^2}\,\mathrm{erfc}(-i\zeta).
\label{eq:closed}
\end{equation}

\subsection*{Route 2: kick the electrons and watch the current fade}

This route uses no perturbed distribution function. It finds the current after a short pulse of electric field and then builds the oscillating field from such pulses.

\textbf{Step 1: prepare the kick.} Let the vector potential $A_x=a(z)$ be static for $t<0$ and zero for $t>0$. Since $E_x=-\partial A_x/\partial t$, the electric field is the pulse
\begin{equation}
E_x(z,t)=a(z)\,\delta(t).
\label{eq:kick}
\end{equation}
Before the pulse there is a static magnetic field. It turns velocities without changing speeds, so a uniform Maxwellian remains stationary in it. Let every collision draw a new velocity from this same Maxwellian, so that collisions also leave it unchanged. The current before the pulse is then zero.

\textbf{Step 2: apply the kick.} The pulse changes the velocity of an electron at $z_0$ by
\begin{equation}
\Delta v_x=-\frac{e}{m}\,a(z_0).
\label{eq:dv}
\end{equation}
The magnetic force stays finite during the pulse, so its impulse vanishes as the duration goes to zero. After the pulse there is no field at all.

\textbf{Step 3: follow the electrons.} An electron found at $z$ at time $t$, without a collision since the pulse, was kicked at $z-v_zt$. The probability of no collision is $e^{-\nu t}$. An electron that has collided has a new $v_x$ with mean zero and carries no average current. For $a(z)=a_0e^{ikz}$ the current is therefore
\begin{equation}
J_x(z,t)=\frac{ne^2}{m}\,a_0e^{ikz}\,e^{-\nu t}\left\langle e^{-ikv_zt}\right\rangle .
\label{eq:Jkick}
\end{equation}
The average over the Maxwellian of $v_z$ is a Gaussian integral:
\begin{equation}
\left\langle e^{-ikv_zt}\right\rangle=e^{-k^2v_T^2t^2/4}.
\label{eq:gauss}
\end{equation}
Two mechanisms erase the memory of the kick. Collisions do so within a time $1/\nu$. Thermal motion does so within $2/(|k|v_T)$, by mixing electrons that were kicked at different phases of the field.

\textbf{Step 4: add the kicks.} A field of any time dependence is a sum of pulses, and in linear response their currents add. Let the oscillating field be switched off at some later time. The summed vector potential then differs from that of the plain oscillation by a static part, which drives no current by Step 1. Pulses later than the time of observation contribute nothing either. With $t$ now the time elapsed since each pulse,
\begin{equation}
\sigma_t=\varepsilon_0\omega_p^2\int_0^\infty e^{i\omega t-\nu t-k^2v_T^2t^2/4}\,dt .
\label{eq:tint}
\end{equation}

\textbf{Step 5: do the time integral.} Put $s=|k|v_Tt$ and complete the square, $i\zeta s-s^2/4=-(s/2-i\zeta)^2-\zeta^2$:
\begin{equation}
\sigma_t=\frac{\varepsilon_0\omega_p^2}{|k|v_T}\int_0^\infty e^{i\zeta s-s^2/4}\,ds
=\frac{\sqrt\pi\,\varepsilon_0\omega_p^2}{|k|v_T}\,e^{-\zeta^2}\,\mathrm{erfc}(-i\zeta).
\label{eq:route2}
\end{equation}
By \eqref{eq:closed} the last expression equals $-i\varepsilon_0\omega_p^2Z(\zeta)/(|k|v_T)$, which is \eqref{eq:result}.

\subsection*{What each route assumes}

Both routes take an unbounded uniform plasma, ions at rest, a Maxwellian background without drift or static magnetic field, nonrelativistic electrons, linear response, and a collision rate independent of speed.

\begin{itemize}
\item \textbf{Route 1} assumes that a kinetic equation holds for the distribution and that collisions remove its perturbation at the rate $\nu$. The Maxwellian enters through the velocity gradient and through the averages over $v_x$ and $v_z$. The condition $\nu>0$ keeps the denominator in \eqref{eq:vint} away from zero.
\item \textbf{Route 2} assumes free flight between random collisions, and a new velocity after each collision drawn from the background Maxwellian. It also uses the superposition of pulses. The isotropy of the Maxwellian makes the state before a pulse stationary, and its Gaussian shape gives \eqref{eq:gauss}.
\end{itemize}

\subsection*{The two limits}

\textbf{Large $|\zeta|$.} Two integrations by parts in \eqref{eq:route2} give
\begin{equation}
\int_0^\infty e^{i\zeta s-s^2/4}\,ds=\frac{i}{\zeta}\left[1+\frac{i}{\zeta}\int_0^\infty e^{i\zeta s}\,\frac{d^2}{ds^2}e^{-s^2/4}\,ds\right].
\label{eq:parts}
\end{equation}
Since $|e^{i\zeta s}|\le1$, the last integral is bounded, and the bracket tends to one. The conductivity then takes the local Drude form
\begin{equation}
\sigma_t\to\sigma_D=\frac{\varepsilon_0\omega_p^2}{\nu-i\omega}.
\label{eq:drude}
\end{equation}

\textbf{Small $|\zeta|$.} The integral tends to $\int_0^\infty e^{-s^2/4}ds=\sqrt\pi$, and
\begin{equation}
\sigma_t\to\frac{\sqrt\pi\,\varepsilon_0\omega_p^2}{|k|v_T}.
\label{eq:small}
\end{equation}
This limit is real and contains neither $\nu$ nor $\omega$.

\textbf{Vanishing collision rate.} For $\nu\to0$ at fixed $\omega$ and $k$, $\zeta$ becomes real and the integral in \eqref{eq:closed} is real. Thus
\begin{equation}
\mathrm{Re}\,\sigma_t\to\frac{\sqrt\pi\,\varepsilon_0\omega_p^2}{|k|v_T}\,e^{-\omega^2/(k^2v_T^2)} .
\label{eq:coll}
\end{equation}
The plasma absorbs power even in this limit, whereas $\mathrm{Re}\,\sigma_D$ goes to zero.

\subsection*{When the skin effect is anomalous}

Let a current sheet inside the plasma drive the field, with Fourier component $J_s$. If the displacement current is left out, Maxwell's equations give
\begin{equation}
\left(k^2-i\omega\mu_0\sigma_t\right)E=i\omega\mu_0J_s .
\label{eq:maxwell}
\end{equation}
Define the screening wavenumber $q$ as the value of $k>0$ at which the two terms in the bracket have equal magnitude. With the Drude form,
\begin{equation}
q^2=\omega\mu_0|\sigma_D|=\frac{\omega_p^2}{c^2}\,\frac{\omega}{\sqrt{\omega^2+\nu^2}} .
\label{eq:q}
\end{equation}
The local description requires a large $|\zeta|$ at this wavenumber. From \eqref{eq:defs},
\begin{equation}
\frac{1}{|\zeta(q)|^2}=\frac{q^2v_T^2}{\omega^2+\nu^2}
=\left(\frac{\omega_pv_T}{c}\right)^2\frac{\omega}{(\omega^2+\nu^2)^{3/2}}\equiv\Lambda .
\label{eq:lambda}
\end{equation}
By convention the skin effect is called anomalous when $\Lambda>1$, that is, when $|\zeta(q)|<1$.

The opposite limit is consistent with this. If \eqref{eq:small} replaces the Drude form, the screening wavenumber becomes
\begin{equation}
q_a=\left(\frac{\sqrt\pi\,\omega\,\omega_p^2}{c^2v_T}\right)^{1/3},
\qquad |\zeta(q_a)|=\left(\sqrt\pi\,\Lambda\right)^{-1/3}.
\label{eq:qa}
\end{equation}
For $\Lambda\to\infty$ this $|\zeta|$ tends to zero, as the use of \eqref{eq:small} requires.

\subsection*{Worked example: a nitrogen discharge}

Take a model N$_2$ discharge at 5 mTorr, driven at 13.56 MHz, with an electron temperature of 3 eV. Three further parameters are assumed: a gas temperature of 300 K, an electron density of 5 × 10¹¹ cm$^{-3}$, and a rate coefficient for electron collisions of 10⁻⁷ cm$^3$/s. The numbers below belong to this model.

\begin{enumerate}
\item The ideal gas law gives a gas density of 1.61 × 10¹⁴ cm$^{-3}$. Multiplied by the rate coefficient, it gives $\nu=$ 1.61 × 10⁷ s$^{-1}$, to be compared with $\omega=$ 8.52 × 10⁷ s$^{-1}$.
\item The thermal speed is $v_T=$ 1.03 × 10⁶ m/s, and the plasma frequency is $\omega_p=$ 3.99 × 10¹⁰ s$^{-1}$.
\item Equation \eqref{eq:q} gives a screening length $1/q=$ 7.58 mm.
\item Equation \eqref{eq:lambda} gives $\Lambda=$ 2.44, so the skin effect of the model is anomalous. Since $\Lambda$ is proportional to $n$, it reaches one at a density of 2.05 × 10¹¹ cm$^{-3}$ if the other inputs stay fixed.
\end{enumerate}

At $k=q$ thermal motion erases the memory of a kick within $2/(qv_T)=$ 14.8 ns. This is shorter than the collision time $1/\nu=$ 62.1 ns. The table lists the conductivity from \eqref{eq:route2} at three chosen wavenumbers.

\begin{center}
\begin{tabular}{cccc}
\hline
$k$ (m$^{-1}$) & $|\zeta|$ & $\mathrm{Re}\,\sigma_t$ (S/m) & $\mathrm{Im}\,\sigma_t$ (S/m)\\
\hline
20 & 4.22 & 33.0 & 164\\
130 & 0.649 & 115 & 86.3\\
1000 & 0.0844 & 23.7 & 2.20\\
\hline
\end{tabular}
\end{center}

The Drude form has the real part 30.2 S/m and the imaginary part 160 S/m at every $k$. In the first row the complex conductivity differs from it by 3.1 percent in magnitude. In the last row it differs from the small-$|\zeta|$ form, 24.3 S/m, by 9.4 percent.

The time-averaged power absorbed per unit volume is $\frac12\mathrm{Re}(\sigma_t)|E|^2$. At $k=q$ and equal field amplitude, the nonlocal conductivity gives 3.81 times the absorbed power of the Drude form. 